# Transmission zero of a single-mode channel with one side-attached trap: a numerical check

```python
# Result under test: a level of energy e_trap, joined by coupling V to ONE site
# of a single-mode chain (hopping -t, band 0..4t), gives
#   T(E) = (E-e_trap)^2 / ((E-e_trap)^2 + Gamma^2),  Gamma = V^2/(2 t sin ka),
# hence T = 0 exactly at the bare energy e_trap when it lies inside the band.
# E: energy from band bottom (eV); a: mesh (nm); k: wave number; T, R:
# transmission and reflection probabilities. The direct solutions below keep the
# trap amplitude as an unknown and never use the formula for T.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import jn_zeros

# Rough typical InAs nanowire values and chosen trap parameters
mass_ratio, radius, a = 0.03, 12.0, 2.0
e_trap, V = 0.020, 0.020
gap, eps_r, trap_radius, lifetime = 0.4, 15.0, 5.0, 5e-12
kB = const.k / const.e
hbar_eVs = const.hbar / const.e
h2_2m = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18  # eV nm^2
t = h2_2m / a**2


def phase(E):
    return np.arccos(1 - E / (2 * t))


def flux(E):
    return 2 * t * np.sin(phase(E))


def formula_T(E):
    d2 = ((E - e_trap) * flux(E))**2
    return d2 / (d2 + V**4)


def build(n, links, level=e_trap, potential=None, hops=None):
    """Chain of n sites plus the trap as last basis state."""
    H = np.zeros((n + 1, n + 1))
    pot = np.zeros(n) if potential is None else potential
    hop = np.full(n - 1, t) if hops is None else hops
    H[np.arange(n), np.arange(n)] = 2 * t + pot
    for i in range(n - 1):
        H[i, i + 1] = H[i + 1, i] = -hop[i]
    H[n, n] = level
    for site, strength in links.items():
        H[n, site] = H[site, n] = strength
    return H


def open_matrix(E, H, right):
    """E - H with outgoing-wave conditions at sites 0 and right."""
    A = E * np.eye(len(H)) - H.astype(complex)
    for site in (0, right):
        A[site, site] += t * np.exp(1j * phase(E))
    return A


def scatter(E, H, right):
    """Unit wave from the left: returns T, R and all amplitudes."""
    source = np.zeros(len(H), complex)
    source[0] = 1j * flux(E)
    psi = np.linalg.solve(open_matrix(E, H, right), source)
    return abs(psi[right])**2, abs(psi[0] - 1)**2, psi


n, mid = 21, 10
H = build(n, {mid: V})
Gamma = V**2 / flux(e_trap)

# Line shape and flux conservation over the band
for E in np.linspace(0.002, 3.9 * t, 150):
    T, R, _ = scatter(E, H, n - 1)
    assert abs(T - formula_T(E)) < 1e-9 and abs(T + R - 1) < 1e-9

# Exact zero, node at the contact site, and trap weight of the scattering state
T_zero, R_zero, psi = scatter(e_trap, H, n - 1)
trap_filling = abs(psi[n])**2
assert T_zero < 1e-20 and abs(R_zero - 1) < 1e-10
assert np.max(abs(psi[mid:n])) < 1e-10
assert abs(trap_filling / (flux(e_trap) / V)**2 - 1) < 1e-8

# The zero is independent of V and of disorder in the channel. The comparison
# channel has the trap state removed, since an uncoupled level at the working
# energy would leave its own amplitude undetermined.
rng = np.random.default_rng(4)
disorder_T, disorder_free = [], []
for strength in (0.002, 0.02, 0.1):
    pot = rng.uniform(-0.01, 0.01, n)
    hops = t * rng.uniform(0.98, 1.02, n - 1)
    H_dis = build(n, {mid: strength}, potential=pot, hops=hops)
    disorder_T.append(scatter(e_trap, H_dis, n - 1)[0])
    disorder_free.append(scatter(e_trap, H_dis[:n, :n], n - 1)[0])
assert max(disorder_T) < 1e-18 and min(disorder_free) > 1e-2

# A level below the band gives no zero inside the band
H_below = build(n, {mid: V}, level=-e_trap)
T_below = min(scatter(E, H_below, n - 1)[0] for E in np.linspace(0.005, 1, 100))
assert T_below > 0.5

# Potential on the contact site: a perfect peak appears, the zero stays
W = 0.05
pot = np.zeros(n)
pot[mid] = W
H_W = build(n, {mid: V}, potential=pot)
E_peak = e_trap - V**2 / W
T_peak = scatter(E_peak, H_W, n - 1)[0]
assert abs(T_peak - 1) < 1e-9 and scatter(e_trap, H_W, n - 1)[0] < 1e-20
for E in (0.007, 0.017, 0.031, 0.2):
    expected = 1 / (1 + ((W + V**2 / (E - e_trap)) / flux(E))**2)
    assert abs(scatter(E, H_W, n - 1)[0] - expected) < 1e-9

# Wave packet on a long closed chain, evolved by diagonalization
N, centre, start, spread = 1601, 800, 400, 60.0
sites = np.arange(N)
packet = np.exp(-(sites - start)**2 / (4 * spread**2)
                + 1j * phase(e_trap) * sites)
packet /= np.linalg.norm(packet)
levels, states = np.linalg.eigh(build(N, {centre: V}))
duration = 800 / flux(e_trap)
coeff = states.T @ np.append(packet, 0)
final = states @ (np.exp(-1j * levels * duration) * coeff)
packet_T = np.sum(abs(final[centre + 1:N])**2)
spectrum = abs(np.fft.fft(packet, 8192))**2
k_grid = 2 * np.pi * np.fft.fftfreq(8192)
packet_mean = np.sum(spectrum * formula_T(2 * t * (1 - np.cos(k_grid)))) \
    / np.sum(spectrum)
assert abs(packet_T - packet_mean) < 1e-4

# Width of the dip from the direct solution


def half(E):
    return scatter(E, H, n - 1)[0] - 0.5


E_low = brentq(half, e_trap - 0.01, e_trap)
E_high = brentq(half, e_trap, e_trap + 0.01)
width = E_high - E_low
assert abs(width / (2 * Gamma) - 1) < 0.03

# Second attachment site moves the zero
V1 = 0.1 * V
H_two = build(n, {mid: V, mid + 1: V1})
shift_two = V * V1 / t
T_two_bare = scatter(e_trap, H_two, n - 1)[0]
assert scatter(e_trap + shift_two, H_two, n - 1)[0] < 1e-18
assert T_two_bare > 1e-4

# Closed second subband, equally coupled to the trap, moves the zero
j0, j1 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]
spacing = h2_2m * (j1**2 - j0**2) / radius**2


def closed_shift(E):
    kappa = np.arccosh(1 + (spacing - E) / (2 * t))
    return -V**2 / (2 * t * np.sinh(kappa))


E_closed = brentq(lambda E: E - e_trap - closed_shift(E), 1e-4, e_trap,
                  xtol=1e-15)
n2 = 241
H_modes = np.zeros((n + 1 + n2, n + 1 + n2))
H_modes[:n + 1, :n + 1] = H
H_modes[n + 1:, n + 1:] = build(n2, {}, potential=np.full(n2, spacing))[:n2, :n2]
H_modes[n, n + 1 + n2 // 2] = H_modes[n + 1 + n2 // 2, n] = V
T_closed_bare = scatter(e_trap, H_modes, n - 1)[0]
assert scatter(E_closed, H_modes, n - 1)[0] < 1e-14 and T_closed_bare > 0.01

# Phase-breaking probe on the trap, with zero net current into the probe
gamma = hbar_eVs / (2 * lifetime)
H_probe = H.astype(complex)
H_probe[n, n] -= 1j * gamma
G = np.linalg.inv(open_matrix(e_trap, H_probe, n - 1))
f = flux(e_trap)
T_RL = f * f * abs(G[n - 1, 0])**2
T_PL = 2 * gamma * f * abs(G[n, 0])**2
T_RP = 2 * gamma * f * abs(G[n - 1, n])**2
T_LP = 2 * gamma * f * abs(G[0, n])**2
T_phase = T_RL + T_RP * T_PL / (T_RP + T_LP)
assert abs(T_phase - gamma / (gamma + Gamma)) < 1e-9


# Thermal average with the Fermi level at the trap energy
def thermal(temp):
    kT = kB * temp
    E = np.linspace(max(0.0, e_trap - 40 * kT), e_trap + 40 * kT, 40001)
    weight = 1 / (4 * kT * np.cosh((E - e_trap) / (2 * kT))**2)
    return simpson(weight * formula_T(E), x=E)


low_T_law = np.pi**2 / 3 * (kB * 0.5 / Gamma)**2
assert abs(thermal(0.5) / low_T_law - 1) < 0.01  # next order is about 0.4%
G0 = 2 * const.e**2 / const.h * 1e6
next_occ = 1 / (np.exp((spacing - e_trap) / (kB * 300)) + 1)

# Other neglected effects
Gamma_parabolic = V**2 * a / (2 * np.sqrt(e_trap * h2_2m))
alpha = 1 / gap
speed_ratio = np.sqrt(1 + alpha * e_trap) / (1 + 2 * alpha * e_trap)
U = const.e / (4 * np.pi * const.epsilon_0 * eps_r * trap_radius * 1e-9)

print(f"effective mass (rough): {mass_ratio} m_e; wire radius: {radius} nm")
print(f"mesh a: {a} nm; hopping t: {t*1e3:.1f} meV")
print(f"trap energy above band bottom: {e_trap*1e3:.1f} meV")
print(f"coupling V: {V*1e3:.1f} meV; V^2 a: {V**2*a*1e6:.0f} meV^2 nm")
print(f"ka at trap energy: {phase(e_trap):.4f} rad")
print(f"2 t sin ka at trap energy: {flux(e_trap)*1e3:.2f} meV")
print(f"Gamma at trap energy: {Gamma*1e3:.3f} meV")
print(f"direct T at bare trap energy: {T_zero:.1e}")
for offset in (-10, -5, -2, -1, 1, 2, 5, 10):
    value = scatter(e_trap + offset * 1e-3, H, n - 1)[0]
    print(f"direct T at offset {offset:+d} meV: {value:.4f}")
print(f"half-transmission energies: {E_low*1e3:.3f}, {E_high*1e3:.3f} meV")
print(f"full width at T=1/2: {width*1e3:.3f} meV; 2 Gamma: {2e3*Gamma:.3f} meV")
print(f"scattering-state weight on trap / incident density per site: {trap_filling:.2f}")
print(f"largest T at trap energy, 3 disordered channels: {max(disorder_T):.1e}")
print(f"smallest T of the same channels without trap: {min(disorder_free):.3f}")
print(f"smallest T (5 meV to 1 eV), level 20 meV below band: {T_below:.4f}")
print(f"site potential W: {W*1e3:.0f} meV; peak at {E_peak*1e3:.2f} meV")
print(f"T at that peak: {T_peak:.6f}")
print(f"wave packet transmitted: {packet_T:.6f}; from formula: {packet_mean:.6f}")
print(f"conductance quantum 2e^2/h: {G0:.2f} uS")
for temp in (4.2, 77, 300):
    g = thermal(temp)
    print(f"{temp} K: kT {kB*temp*1e3:.3f} meV, G/G0 {g:.4f}, G {g*G0:.2f} uS")
print(f"next subband above first: {spacing*1e3:.1f} meV")
print(f"occupation at next subband bottom, 300 K: {next_occ:.3f}")
print(f"zero shift, closed subband: {(E_closed-e_trap)*1e3:.3f} meV")
print(f"T at bare energy with closed subband: {T_closed_bare:.3f}")
print(f"zero shift, 10% second attachment: {shift_two*1e3:.3f} meV")
print(f"T at bare energy with second attachment: {T_two_bare:.5f}")
print(f"trap phase lifetime: {lifetime*1e12:.0f} ps; gamma: {gamma*1e3:.4f} meV")
print(f"T at bare energy with phase loss: {T_phase:.4f}")
print(f"mesh Gamma relative to parabolic: {100*(Gamma/Gamma_parabolic-1):+.2f} %")
print(f"gap for non-parabolicity (rough): {gap} eV")
print(f"Gamma change from non-parabolicity (confinement energy ignored): {100*(1/speed_ratio-1):+.1f} %")
print(f"permittivity (rough): {eps_r}; trap radius: {trap_radius} nm")
print(f"charging energy: {U*1e3:.1f} meV; ratio to Gamma: {U/Gamma:.1f}")
print("verified")
```

Printed output:

```
effective mass (rough): 0.03 m_e; wire radius: 12.0 nm
mesh a: 2.0 nm; hopping t: 317.5 meV
trap energy above band bottom: 20.0 meV
coupling V: 20.0 meV; V^2 a: 800 meV^2 nm
ka at trap energy: 0.2516 rad
2 t sin ka at trap energy: 158.11 meV
Gamma at trap energy: 2.530 meV
direct T at bare trap energy: 0.0e+00
direct T at offset -10 meV: 0.8873
direct T at offset -5 meV: 0.7463
direct T at offset -2 meV: 0.3604
direct T at offset -1 meV: 0.1293
direct T at offset +1 meV: 0.1408
direct T at offset +2 meV: 0.4070
direct T at offset +5 meV: 0.8294
direct T at offset +10 meV: 0.9588
half-transmission energies: 17.281, 22.393 meV
full width at T=1/2: 5.112 meV; 2 Gamma: 5.060 meV
scattering-state weight on trap / incident density per site: 62.50
largest T at trap energy, 3 disordered channels: 1.0e-30
smallest T of the same channels without trap: 0.910
smallest T (5 meV to 1 eV), level 20 meV below band: 0.9611
site potential W: 50 meV; peak at 12.00 meV
T at that peak: 1.000000
wave packet transmitted: 0.165961; from formula: 0.166002
conductance quantum 2e^2/h: 77.48 uS
4.2 K: kT 0.362 meV, G/G0 0.0546, G 4.23 uS
77 K: kT 6.635 meV, G/G0 0.6915, G 53.58 uS
300 K: kT 25.852 meV, G/G0 0.6027, G 46.70 uS
next subband above first: 78.5 meV
occupation at next subband bottom, 300 K: 0.094
zero shift, closed subband: -1.417 meV
T at bare energy with closed subband: 0.243
zero shift, 10% second attachment: 0.126 meV
T at bare energy with second attachment: 0.00171
trap phase lifetime: 5 ps; gamma: 0.0658 meV
T at bare energy with phase loss: 0.0254
mesh Gamma relative to parabolic: +0.80 %
gap for non-parabolicity (rough): 0.4 eV
Gamma change from non-parabolicity (confinement energy ignored): +7.3 %
permittivity (rough): 15.0; trap radius: 5.0 nm
charging energy: 19.2 meV; ratio to Gamma: 7.6
verified
```
